# Partial-wave convergence of second-order singlet and triplet pair energies: a program that tests the result

```python
"""Partial-wave increments of second-order (1/Z) pair energies, Hartree units.
Tests: cusp coefficients, Legendre coefficients of r12, P-channel angular factors,
k-integrals, and E_l -> -C4 lam^-4 (singlet), -C6 lam^-6 (triplet) against a direct
numerical solution of the first-order radial equations (1s2, 1s2s, 1s2p pairs)."""
import numpy as np, sympy as sp, mpmath as mp
from scipy.linalg import eigh_tridiagonal
from scipy.integrate import quad
from scipy.special import eval_legendre, lpmv
from scipy.constants import physical_constants as pc

# 1. cusp: solve Laplacian(c r Y) = Y/r symbolically
x, y, z, c = sp.symbols('x y z c', positive=True)
R = sp.sqrt(x**2 + y**2 + z**2)
for m, Y in enumerate([sp.Integer(1), z, x*y]):
    lap = sum(sp.diff(R*Y, v, 2) for v in (x, y, z))
    cm = sp.simplify(Y/R/lap)
    assert cm == sp.Rational(1, 2*(m+1))
    print(f"cusp coefficient c for degree m={m}: {cm}")

# 2. Legendre coefficient of r12 and angular factors by quadrature
t, wt = np.polynomial.legendre.leggauss(300)
for l in (1, 4, 9):
    r1, r2 = 0.9, 1.3
    num = (l+0.5)*np.sum(wt*eval_legendre(l, t)*np.sqrt(r1*r1+r2*r2-2*r1*r2*t))
    assert abs(num - r1**l/r2**(l+1)*(r1**2/(2*l+3)-r2**2/(2*l-1))) < 1e-11
def weight(k, kp):
    """squared norm of the angular-momentum-kp part of the vector rhat*P_k"""
    Pk, P0, P1 = eval_legendre(k, t), eval_legendre(kp, t), lpmv(1, kp, t)
    return (0.5*np.sum(wt*t*Pk*P0)**2/np.sum(wt*P0**2)
            + 0.5*np.sum(wt*np.sqrt(1-t*t)*Pk*P1)**2/np.sum(wt*P1**2))
for l in (1, 3, 8):
    assert abs(weight(l, l+1) - (l+1)/(2*l+1)**2) < 1e-11
    assert abs(weight(l+1, l) - (l+1)/(2*l+3)**2) < 1e-11
    ov = 0.5*np.sum(wt*t*eval_legendre(l, t)*eval_legendre(l+1, t))  # relative sign
    assert abs(ov - (l+1)/((2*l+1)*(2*l+3))) < 1e-11

# 3. k_z integrals at k_perp = 1 and layer integrals over s at kappa = 1
for f, ref in ((lambda k: (1+k*k)**-3, 3*np.pi/8),
               (lambda k: k*k*(1+k*k)**-5, 5*np.pi/128),
               (lambda k: (1+k*k)**-5, 35*np.pi/128)):
    assert abs(quad(f, -np.inf, np.inf)[0] - ref) < 1e-8
assert abs(2*quad(lambda s: (1+s)*np.exp(-2*s)/2, 0, 40)[0] - 3/4) < 1e-9
assert abs(2*quad(lambda s: s*s*(1+s)*np.exp(-2*s)/4, 0, 40)[0] - 5/16) < 1e-9

# 4. derived coefficients, exact
r = sp.symbols('r', positive=True)
a = 2*r*sp.exp(-r)
b = r*(1-r/2)*sp.exp(-r/2)/sp.sqrt(2)
p = r**2*sp.exp(-r/2)/(2*sp.sqrt(6))
I = lambda e: sp.integrate(sp.powsimp(sp.expand(e)), (r, 0, sp.oo))
assert all(sp.simplify(I(o*o) - 1) == 0 for o in (a, b, p))
W = lambda u, v: sp.diff(u, r)*v - u*sp.diff(v, r)
ints = {"r a^4": I(r*a**4), "r a^2 b^2 (2s)": I(r*a*a*b*b), "r^3 W^2 (2s)": I(r**3*W(a, b)**2),
        "r a^2 b^2 (2p)": I(r*a*a*p*p), "r^3 W^2 (2p)": I(r**3*W(a, p)**2)}
for k, v in ints.items():
    print(f"integral {k} = {v} = {float(v):.6f} (scaled a.u.)")
v = list(ints.values()); Q = sp.Rational
names = ["1s2 1S", "1s2s 1S", "1s2s 3S", "1s2p 1P", "1s2p 3P"]
C = [Q(3, 8)*v[0], Q(3, 4)*v[1], Q(5, 64)*v[2], Q(3, 4)*v[3], Q(5, 64)*v[4]+Q(35, 64)*v[3]]
power = [4, 4, 6, 4, 6]
shift = [0.5, 0.5, 0.5, 1.0, 1.0]

# 5. direct solution on a logarithmic grid
fa, fb, fp = (sp.lambdify(r, o, 'numpy') for o in (a, b, p))
xmin, xmax, Ns = np.log(0.03), np.log(30.0), (200, 300, 450, 700)
ls = np.array([8, 11, 14, 18, 22])
def grid(N):
    h = (xmax-xmin)/N
    xs = xmin + h*np.arange(1, N)
    return h, xs, np.exp(xs)
def radial(l, h, rr):
    """eigenpairs of the symmetrized hydrogenic radial operator in x = ln r"""
    return eigh_tridiagonal((1/h**2 + (l+0.5)**2/2 - rr)/rr**2,
                            -0.5/h**2/(rr[:-1]*rr[1:]))
def to_zero(tt, yy):
    """interpolating polynomial in tt: value and first coefficient at tt = 0"""
    tt = np.array(tt); co = np.polynomial.polynomial.polyfit(tt/tt.max(), yy, len(tt)-1)
    return co[0], co[1]/tt.max()
def increments(l, N):
    h, xs, rr = grid(N)
    e0, U0 = radial(l, h, rr); e1, U1 = radial(l+1, h, rr)
    d = np.abs(xs[:, None]-xs[None, :])
    G0, G1 = np.exp(-(l+0.5)*d), np.exp(-(l+1.5)*d)     # g_l*sqrt(r1 r2)
    A, B, P = fa(rr), fb(rr), fp(rr)
    en = lambda M, ea, eb, E0: -h*h*np.sum(M*M/(ea[:, None]+eb[None, :]-E0))
    out = [en(U0.T@(G0*np.outer(A, A))@U0, e0, e0, -1.0)/(2*l+1)]
    M = U0.T@(G0*np.outer(A, B))@U0
    out += [en((M+s*M.T)/np.sqrt(2), e0, e0, -0.625)/(2*l+1) for s in (1, -1)]
    M1 = U0.T@(G0*np.outer(A, P))@U1/(2*l+1)
    M2 = U0.T@(G1*np.outer(P, A))@U1/(2*l+3)
    out += [2*en(np.sqrt((l+1)/2)*(M1+s*M2), e0, e1, -0.625) for s in (1, -1)]
    # l part of <Phi|1/r12|f> with f = r12*Phi (c = 1) for the S states
    br = np.minimum.outer(rr, rr)**2/(2*l+3) - np.maximum.outer(rr, rr)**2/(2*l-1)
    AB = np.outer(A, B)
    for u in (np.outer(A, A), (AB+AB.T)/np.sqrt(2), (AB-AB.T)/np.sqrt(2)):
        out.append(h*h*np.sum(u*u*G0*G0*br)/(2*l+1))
    return out
h2 = [((xmax-xmin)/N)**2 for N in Ns]
# solver check: exact solution f = (r1 r2)^3 exp(-r1-r2), l = 2, E0 = -5/8
vals = []
for N in Ns:
    h, xs, rr = grid(N); e, U = radial(2, h, rr)
    f1 = rr**3.5*np.exp(-rr)
    M = U.T@((2/rr[:, None]+2/rr[None, :]-0.375)*np.outer(f1, f1))@U
    vals.append(h*h*np.sum(M*M/(e[:, None]+e[None, :]+0.625)))
exact = 4*1.875*5.625 - 0.375*5.625**2
assert abs(to_zero(h2, vals)[0]/exact - 1) < 1e-6
E = np.zeros((len(ls), 8)); grid_err = 0.0
for i, l in enumerate(ls):
    raw = np.array([increments(int(l), N) for N in Ns])
    E[i] = to_zero(h2, raw)[0]
    grid_err = max(grid_err, np.max(np.abs(to_zero(h2[1:], raw[1:])[0]/E[i]-1)))
assert grid_err < 5e-4
print(f"grid r = 0.03..30, N = {Ns}; relative change 3 vs 4 grids <= {grid_err:.1e}")
print("increments E_l (hartree):", ", ".join(names))
for i, l in enumerate(ls):
    print(f"l={l:2d} " + " ".join(f"{E[i, j]:.5e}" for j in range(5)))
print("E_l divided by leading law -C lam^-n (lam = l+1/2 for S, l+1 for P):")
for i, l in enumerate(ls):
    print(f"l={l:2d} " + " ".join(
        f"{-E[i, j]*(l+shift[j])**power[j]/float(C[j]):.5f}" for j in range(5)))
for j, nm in enumerate(names):
    lam = ls + shift[j]
    slope = np.log(E[-1, j]/E[-2, j])/np.log(lam[-1]/lam[-2])
    c0, c1 = to_zero(lam**-2.0, -E[:, j]*lam**power[j])
    assert abs(slope + power[j]) < 0.2       # slope differs from -n by O(lam^-2)
    assert abs(c0/float(C[j]) - 1) < 1e-3    # grid error times extrapolation weights; in the fitted c2 it reaches the second decimal
    print(f"{nm}: C{power[j]} = {C[j]} = {float(C[j]):.6f} Eh, numerical {c0:.6f} Eh,"
          f" slope(18-22) {slope:.3f}, fitted c2 {c1/c0:.2f}")
for j, ref in enumerate((0.5, 0.5, 0.25)):
    ceff = to_zero((ls+0.5)**-2.0, E[:, j]/E[:, 5+j])[0]
    assert abs(ceff/ref - 1) < 1e-3
    print(f"{names[j]}: effective c at l=22 {E[-1, j]/E[-1, 5+j]:.5f}, limit {ceff:.5f}")

# 6. worked example: helium-like cobalt, leading-order tails
Z, L = 27, 6
eV = pc['Hartree energy in eV'][0]; a0 = pc['Bohr radius'][0]
print(f"Z = {Z}, L = {L}, 1 Eh = {eV:.6f} eV, a0/Z = {a0/Z*1e12:.4f} pm")
print(f"Z^2 E0: 1s2 {-Z*Z:.3f} Eh, 1s2s and 1s2p {-0.625*Z*Z:.3f} Eh")
print(f"C6/C4: 1s2s {float(C[2]/C[1]):.4f}, 1s2p {float(C[4]/C[3]):.4f}")
for j, nm in enumerate(names):
    n, Cj = power[j], float(C[j])
    first = 1.5 if shift[j] == 0.5 else 1.0   # first omitted lam is L + first
    tail = Cj*np.sum((L+first+np.arange(200000.0))**(-n))
    closed = Cj/((n-1)*(L+first-0.5)**(n-1))
    assert abs(closed/tail - 1) < n*(n-1)/24/(L+first-0.5)**2*1.2   # midpoint-rule bound
    Lreq = next(k for k in range(1, 200) if Cj*float(mp.zeta(n, k+first)) < 1e-6)
    print(f"{nm}: tail sum {tail:.4e} Eh, closed form {closed:.4e} Eh"
          f" = {closed*eV*1e3:.4f} meV, L for 1e-6 Eh: {Lreq}")
print("ALL CHECKS PASSED")
```

Output:

```
cusp coefficient c for degree m=0: 1/2
cusp coefficient c for degree m=1: 1/4
cusp coefficient c for degree m=2: 1/6
integral r a^4 = 15/32 = 0.468750 (scaled a.u.)
integral r a^2 b^2 (2s) = 40/729 = 0.054870 (scaled a.u.)
integral r^3 W^2 (2s) = 560/729 = 0.768176 (scaled a.u.)
integral r a^2 b^2 (2p) = 280/2187 = 0.128029 (scaled a.u.)
integral r^3 W^2 (2p) = 4760/6561 = 0.725499 (scaled a.u.)
grid r = 0.03..30, N = (200, 300, 450, 700); relative change 3 vs 4 grids <= 2.2e-05
increments E_l (hartree): 1s2 1S, 1s2s 1S, 1s2s 3S, 1s2p 1P, 1s2p 3P
l= 8 -3.31197e-05 -7.75620e-06 -1.49075e-07 -1.47243e-05 -2.38166e-07
l=11 -9.95794e-06 -2.33150e-06 -2.50137e-08 -4.64551e-06 -4.23976e-08
l=14 -3.95327e-06 -9.25541e-07 -6.30850e-09 -1.90048e-06 -1.11166e-08
l=18 -1.49525e-06 -3.50059e-07 -1.47555e-09 -7.37698e-07 -2.69200e-09
l=22 -6.84188e-07 -1.60177e-07 -4.58034e-10 -3.43407e-07 -8.55612e-10
E_l divided by leading law -C lam^-n (lam = l+1/2 for S, l+1 for P):
l= 8 0.98353 0.98385 0.93685 1.00609 0.99902
l=11 0.99081 0.99091 0.96408 1.00320 0.99923
l=14 0.99416 0.99420 0.97697 1.00198 0.99944
l=18 0.99639 0.99640 0.98567 1.00120 0.99962
l=22 0.99755 0.99755 0.99024 1.00081 0.99973
1s2 1S: C4 = 45/256 = 0.175781 Eh, numerical 0.175778 Eh, slope(18-22) -3.994, fitted c2 -1.24
1s2s 1S: C4 = 10/243 = 0.041152 Eh, numerical 0.041151 Eh, slope(18-22) -3.994, fitted c2 -1.24
1s2s 3S: C6 = 175/2916 = 0.060014 Eh, numerical 0.060012 Eh, slope(18-22) -5.976, fitted c2 -4.99
1s2p 1P: C4 = 70/729 = 0.096022 Eh, numerical 0.096020 Eh, slope(18-22) -4.002, fitted c2 0.43
1s2p 3P: C6 = 3325/26244 = 0.126696 Eh, numerical 0.126694 Eh, slope(18-22) -5.999, fitted c2 -0.14
1s2 1S: effective c at l=22 0.49816, limit 0.49999
1s2s 1S: effective c at l=22 0.49672, limit 0.49999
1s2s 3S: effective c at l=22 0.24733, limit 0.25000
Z = 27, L = 6, 1 Eh = 27.211386 eV, a0/Z = 1.9599 pm
Z^2 E0: 1s2 -729.000 Eh, 1s2s and 1s2p -455.625 Eh
C6/C4: 1s2s 1.4583, 1s2p 1.3194
1s2 1S: tail sum 1.6911e-04 Eh, closed form 1.7083e-04 Eh = 4.6484 meV, L for 1e-6 Eh: 38
1s2s 1S: tail sum 3.9591e-05 Eh, closed form 3.9992e-05 Eh = 1.0883 meV, L for 1e-6 Eh: 23
1s2s 3S: tail sum 6.9651e-07 Eh, closed form 7.1415e-07 Eh = 0.0194 meV, L for 1e-6 Eh: 6
1s2p 1P: tail sum 1.1520e-04 Eh, closed form 1.1655e-04 Eh = 3.1715 meV, L for 1e-6 Eh: 32
1s2p 3P: tail sum 2.1216e-06 Eh, closed form 2.1839e-06 Eh = 0.0594 meV, L for 1e-6 Eh: 8
ALL CHECKS PASSED
```
